\section*{Choosing the screening length for ionised donors in degenerate GaAs}

\section{The decision}

A mobility calculation with ionised-impurity scattering needs a screening length $\lambda$ for the donor potential, and a rule that turns this potential into a scattering rate. The default taken as reference here is the Thomas--Fermi length with the Born rate. The alternative treated here fixes $\lambda$ by requiring that the electrons scattered by the donor carry exactly one compensating charge, and takes the rate from the same phase shifts.

For GaAs-like parameters at $10^{18}\,\mathrm{cm^{-3}}$ the length changes by only 2\,\%, but the mobility falls by 15\,\%. The fall comes from the phase shifts in the rate. Putting the new length into the Born rate raises the mobility instead, by 3\,\%.

\section{Model and units}

The conduction band is one isotropic parabolic valley with mass $m$ (in electron masses), two spin states and static dielectric constant $\epsilon$. The temperature is zero until stated otherwise. In atomic units the kinetic energy scales as $1/(mL^2)$ and the Coulomb energy as $1/(\epsilon L)$ for a length $L$. They are equal at $L=a^*=\epsilon/m$, where both are $m/\epsilon^2$. With $a^*$ and $m/\epsilon^2$ as units, the Hamiltonian is
\begin{equation}
H=-\tfrac12\nabla^2+V(r),\qquad V(r)=-\frac{Z}{r}e^{-r/\lambda},
\end{equation}
with $Z=1$ for a donor. Filling a Fermi sphere with two spins gives the density $n=k_F^3/(3\pi^2)$, and $E_F=k_F^2/2$.

In linear response a slowly varying $V$ changes the density by $-(dn/d\mu)V$. Poisson's equation for the electron's potential energy is then $\nabla^2V=4\pi Z\delta(\mathbf r)+\kappa^2V$, with
\begin{equation}
\kappa^2=4\pi\frac{dn}{d\mu}=4\pi\,\frac{k_F^2/\pi^2}{k_F}=\frac{4k_F}{\pi},\qquad
\lambda_{TF}=\sqrt{\frac{\pi}{4k_F}} .
\end{equation}
Its solution is the Yukawa form above. Beyond linear response this shape is an ansatz. The sum rule fixes its one parameter through the total charge and does not make the charge profile self-consistent.

\section{Counting the screening charge}

Let $\hat\jmath_l=kr\,j_l(kr)$ and $\hat y_l=kr\,y_l(kr)$. Outside the potential the radial function is $u_l\propto\cos\delta_l\,\hat\jmath_l-\sin\delta_l\,\hat y_l$, which tends to $\sin(kr-l\pi/2+\delta_l)$. A distant wall at $R$ allows the levels $kR-l\pi/2+\delta_l=p\pi$, with $p$ an integer. Apart from the step of one level, the number of levels below $E$ therefore changes by $\delta_l(E)/\pi$ when the donor is inserted. No constant is added if $\delta_l\to0$ at high energy, where the potential no longer shifts the count. With two spins and $2l+1$ orientations, neutrality requires
\begin{equation}
S(\lambda)\equiv\frac2\pi\sum_l(2l+1)\,\delta_l(k_F;\lambda)=1 .
\label{friedel}
\end{equation}
As $E\to0$ the same count leaves the bound levels, so $\delta_l(0)$ is $\pi$ times their number (Levinson's theorem, apart from a level exactly at threshold). Phases known only modulo $\pi$ are thus not sufficient.

Absolute phases follow from an equation in $r$. Write $u=AF$ with $F=\cos\delta\,\hat\jmath-\sin\delta\,\hat y$, and demand $u'=AG$, where $G=\cos\delta\,\hat\jmath'-\sin\delta\,\hat y'$ and primes are $r$-derivatives. Differentiating $u=AF$ then gives
\begin{equation}
A'F+A\delta'F_\delta=0,
\end{equation}
where the subscript is a derivative with respect to $\delta$. At fixed $\delta$, $F$ obeys the free equation. The Schr\"odinger equation $u''=[l(l+1)/r^2+2V-k^2]u$ therefore leaves
\begin{equation}
A'G+A\delta'G_\delta=2VAF .
\end{equation}
Eliminating $A'$ gives $\delta'(FG_\delta-GF_\delta)=2VF^2$. On expansion the mixed terms cancel, and the bracket is $-(\hat\jmath\hat y'-\hat\jmath'\hat y)=-k$; this Wronskian does not depend on $r$, because both functions obey the same free equation, and at large $r$, where $\hat\jmath_l\to\sin(kr-l\pi/2)$ and $\hat y_l\to-\cos(kr-l\pi/2)$, it equals $k$. Hence
\begin{equation}
\frac{d\delta_l}{dr}=-\frac{2V}{k}\left[\cos\delta_l\,\hat\jmath_l-\sin\delta_l\,\hat y_l\right]^2,\qquad \delta_l(0)=0 .
\label{phase}
\end{equation}
An attractive potential makes the phase grow. Integration from zero yields the continuous branch that the count needs.

\section{What the default length contains}

To first order in $V$, set $\delta_l=0$ on the right of \eqref{phase}:
\begin{equation}
\delta_l^B=-2k\int_0^\infty V(r)\,j_l^2(kr)\,r^2dr .
\end{equation}
The angular average of $|e^{i\mathbf k\cdot\mathbf r}|^2=1$, expanded in partial waves, gives $\sum_l(2l+1)j_l^2=1$. Therefore
\begin{equation}
\sum_l(2l+1)\delta_l^B=2kZ\int_0^\infty r\,e^{-r/\lambda}dr=2kZ\lambda^2 .
\label{closure}
\end{equation}
For $Z=1$ the first-order charge is $4k_F\lambda^2/\pi$, and setting it to one returns $\lambda_{TF}$. The default is thus the sum rule in Born approximation.

The next order gives the sign and size of the correction. The second-order grand potential is $\Omega_2=\frac12\int\frac{d^3q}{(2\pi)^3}\chi(q)|V_q|^2$. The factor $\frac12$ arises from switching on the coupling, with an induced density $\chi V$ proportional to it. After relabelling one of its two occupation terms, the free response is
\begin{equation}
\chi(q)=-4\,\mathrm P\!\!\int\!\frac{d^3p}{(2\pi)^3}\frac{f_p}{\mathbf p\cdot\mathbf q+q^2/2}.
\end{equation}
Differentiating with respect to $\mu$ places $p$ on the Fermi sphere, and the angular integral gives
\begin{equation}
\frac{\partial\chi}{\partial\mu}=-\frac{1}{\pi^2q}\,\mathcal L(q),\qquad
\mathcal L=\ln\left|\frac{2k_F+q}{2k_F-q}\right| .
\end{equation}
With $V_q=-4\pi Z/(q^2+\kappa^2)$, now with $\kappa=1/\lambda$, the extra charge $-\partial\Omega_2/\partial\mu$ is
\begin{equation}
\Delta N_2=\frac{4Z^2}{\pi^2}\int_0^\infty\frac{q\,\mathcal L\,dq}{(q^2+\kappa^2)^2}
=\frac{2Z^2}{\pi^2}\,\mathrm P\!\!\int_0^\infty\frac{4k_F\,dq}{(4k_F^2-q^2)(q^2+\kappa^2)} .
\end{equation}
The second form is an integration by parts. The end terms vanish, and those on the two sides of $q=2k_F$ cancel. Partial fractions turn the integrand into
\begin{equation}
\frac{4k_F}{4k_F^2+\kappa^2}\left[\frac1{4k_F^2-q^2}+\frac1{q^2+\kappa^2}\right].
\end{equation}
The first term has the antiderivative $\mathcal L/(4k_F)$, zero at both ends, so its principal value vanishes. The second integrates to $\pi/(2\kappa)$. Thus
\begin{equation}
\Delta N_2=\frac{4k_FZ^2\lambda^3}{\pi(1+4k_F^2\lambda^2)} .
\label{second}
\end{equation}
This is positive for either sign of $Z$. Around a donor it adds to the screening charge, so $\lambda$ must shrink. Around an acceptor, which needs a deficit of one electron, it works against the screening and $\lambda$ must grow.

For a donor, to this order,
\begin{equation}
S=\frac{4k_F\lambda^2}{\pi}(1+g),\qquad g=\frac{\lambda}{1+4k_F^2\lambda^2} .
\label{S2}
\end{equation}
Since $4k_F^2\lambda_{TF}^2=\pi k_F$, the relative shift of the length at high density is $-g/2\to-1/(4\sqrt\pi\,k_F^{3/2})$, with $k_F$ in units of $1/a^*$. It fades as $n^{-1/2}$, so the default length improves with doping within this model. The gap between the default mobility and the phase-shift mobility is larger and closes more slowly: the phase-shift value lies 21, 15, 10 and 6\,\% lower at $3\times10^{17}$, $10^{18}$, $3\times10^{18}$ and $10^{19}\,\mathrm{cm^{-3}}$ for the parameters used below.

\section{The iteration}

Because $S$ is nearly proportional to $\lambda^2$, the natural update is
\begin{equation}
\lambda_{\rm new}=\frac{\lambda}{\sqrt{S(\lambda)}},\qquad \lambda_0=\lambda_{TF}.
\end{equation}
Near the solution a small relative error is multiplied by
\begin{equation}
\frac{d\ln\lambda_{\rm new}}{d\ln\lambda}=1-\frac12\frac{d\ln S}{d\ln\lambda}
\simeq\frac{g}{2(1+g)}\,\frac{b-1}{b+1},\qquad b=4k_F^2\lambda^2 ,
\end{equation}
where the last form uses \eqref{S2} and $dg/d\ln\lambda=g(1-b)/(1+b)$.

The sum over $l$ needs many terms when $k_F\lambda$ is large, but at high $l$ the phases are close to their Born values. Equation \eqref{closure} then supplies the tail:
\begin{equation}
S=\frac2\pi\Big[2k_F\lambda^2+\sum_{l\le L}(2l+1)(\delta_l-\delta_l^B)\Big].
\label{tail}
\end{equation}
In use: compute $\delta_l$ and $\delta_l^B$ up to $L$ on a radial mesh reaching many $\lambda$, form \eqref{tail}, update $\lambda$, and stop when $|S-1|$ is small enough. The remaining relative error of $\lambda$ is about half of $|S-1|$.

\section{From phases to mobility}

Momentum loss weights scattering by $1-\cos\theta$. With $a_l=e^{i\delta_l}\sin\delta_l$ the amplitude is $f=k^{-1}\sum_l(2l+1)a_lP_l$. Orthogonality of the $P_l$ gives $\int|f|^2d\Omega=(4\pi/k^2)\sum_l(2l+1)|a_l|^2$. The factor $\cos\theta$ couples only neighbouring $l$, through $\int_{-1}^{1}cP_lP_{l+1}dc=2(l+1)/[(2l+1)(2l+3)]$. Splitting $2l+1=(l+1)+l$ and shifting the index in the second part gives
\begin{equation}
\sigma_{tr}=\frac{4\pi}{k^2}\sum_l(l+1)|a_l-a_{l+1}|^2
=\frac{4\pi}{k^2}\sum_l(l+1)\sin^2(\delta_l-\delta_{l+1}),
\label{sigma}
\end{equation}
because $a_l=(e^{2i\delta_l}-1)/(2i)$. For $n$ independent donors per volume, $1/\tau=nv\sigma_{tr}$, and the mobility in ordinary units is $e\tau/m^*=e/(\hbar k_Fn\sigma_{tr})$, with $m^*$ the effective mass.

In Born approximation $|f|=2/(q^2+\kappa^2)$ with $q^2=2k^2(1-\cos\theta)$. Taking $t=q^2+\kappa^2$ as variable,
\begin{equation}
\sigma_{tr}^B=\frac{2\pi}{k^4}\int_{\kappa^2}^{4k^2+\kappa^2}\frac{t-\kappa^2}{t^2}\,dt
=\frac{2\pi}{k^4}\left[\ln(1+b)-\frac{b}{1+b}\right],
\end{equation}
the degenerate Brooks--Herring result.

\section{Worked example}

Take $m=0.067$, $\epsilon=12.9$ and $n=10^{18}\,\mathrm{cm^{-3}}$, without acceptors. Then $a^*=10.19$ nm, $k_Fa^*=3.152$, $E_F=0.0544$ eV and $\lambda_{TF}=5.086$ nm. At this length the computed charge is 1.0461, so the donor is overscreened by 4.6\,\%. The first update gives $5.0859/\sqrt{1.0461}=4.973$ nm, and the sequence converges to
\begin{equation}
\lambda=4.970\ \mathrm{nm}\quad(49.70\ \text{\AA}),
\end{equation}
2.3\,\% below $\lambda_{TF}$. Setting \eqref{S2} to one gives 4.971 nm, so second order accounts for nearly all of the shift. The error shrinks by a factor 0.020 per step (0.018 from the second-order estimate), and one update is enough for practical use.

The charge is spread over many partial waves: 0.260, 0.270, 0.187, 0.117 and 0.071 for $l=0$ to 4, together 0.904. Stopping there without the tail would miss a tenth of the charge. With the tail, the Born part is $4k_F\lambda^2/\pi=(\lambda/\lambda_{TF})^2=0.97727^2=0.95506$, the corrections up to $l=4$ add 0.04468, and the sum is 0.99974.

For the mobility, \eqref{sigma} gives $\sigma_{tr}=11.48\,\mathrm{nm^2}$. The comparison is:
\begin{center}
\begin{tabular}{lc}
Rate and length & Mobility (cm$^2$/Vs)\\
Born, $\lambda_{TF}$ & 5019\\
Born, Friedel $\lambda$ & 5151\\
Phase shifts, Friedel $\lambda$ & 4276
\end{tabular}
\end{center}
A shorter $\lambda$ weakens the potential and raises the Born mobility. At fixed $\lambda$, the full phases lower it by 17\,\%. The leading term of \eqref{sigma} shows why: $\delta_0-\delta_1$ is 0.267 rad, against 0.239 rad in Born approximation, and it enters squared.

\section{Range of use}

\textbf{Density and sign.} With the other parameters fixed, the Friedel length lies 4.0\,\% below $\lambda_{TF}$ at $3\times10^{17}\,\mathrm{cm^{-3}}$ and 1.3\,\% below at $3\times10^{18}\,\mathrm{cm^{-3}}$. An acceptor in the same electron gas at $10^{18}\,\mathrm{cm^{-3}}$ has 5.200 nm, longer than $\lambda_{TF}$ as \eqref{second} requires.

\textbf{Bound states.} The Yukawa donor binds an electron once $\lambda$ exceeds 8.56 nm. Since $\lambda_{TF}\propto n^{-1/6}$, the default length reaches this value near $10^{18}(5.086/8.558)^6\approx4\times10^{16}\,\mathrm{cm^{-3}}$. The Friedel length, being shorter there, reaches it only near $1.7\times10^{16}\,\mathrm{cm^{-3}}$. Where a level is bound, the sum rule counts its electrons as screening charge, and the picture of an ionised donor in a free gas no longer applies.

\textbf{Temperature.} Each energy contributes its level change weighted by the Fermi function $f$. Integration by parts, with no bound state and hence $\delta_l(0)=0$, gives
\begin{equation}
\int_0^\infty\left(-\frac{df}{dE}\right)\frac2\pi\sum_l(2l+1)\delta_l(E)\,dE=1 .
\end{equation}
At fixed density the length is 5.00 nm at 77 K and 5.56 nm at 300 K. The zero-temperature value is adequate at 77 K but 11\,\% too short at room temperature. As a test of the counting rule, the 77 K charge was recounted from the energy levels of a large sphere for $l\le6$, with the Born tail above. The result was 0.99998.

\textbf{Band shape, exchange and wave vector.} With $E(1+\alpha E)=k^2/2$ and a rough $\alpha=0.6\,\mathrm{eV^{-1}}$, the density of states at $E_F$ rises and the linear length falls by 3.0\,\%, more than the 2.3\,\% gained from the sum rule. The lower Fermi velocity also cuts the Born mobility, from 5019 to about 4600 cm$^2$/Vs, or about 4800 with the Kane overlap factor.

Adding the local exchange term $-k_F/\pi$ to the chemical potential turns the potential felt by an electron into $V_q=-4\pi/[(1-\gamma)q^2+\kappa^2]$, with $\kappa=1/\lambda_{TF}$ and $\gamma=1/(\pi k_F)=0.10$. This is a Yukawa form with a decay length 5.2\,\% shorter and a strength $1/(1-\gamma)=1.11$. The product $Z\lambda^2$, and with it the Born charge \eqref{closure}, is unchanged, so exchange does not shorten the $Z=1$ length of the sum rule in Born order. The Born mobility for this potential is about 4300 cm$^2$/Vs (about 4600 with the local-field factor $q^2/(4k_F^2+2q^2)$, which weakens exchange at large $q$). Using the shorter length with $Z=1$ would leave only 0.90 of the Born charge and raise the mobility to about 5300.

Replacing the constant $\kappa^2$ by the wave-vector-dependent Lindhard response lowers the Born mobility from 5019 to 4743 cm$^2$/Vs. With this shape, $\kappa^2$ scaled to satisfy \eqref{friedel} and the rate from phase shifts, the mobility is about 3990 cm$^2$/Vs. The fall from the Born value is then 16\,\%, close to the Yukawa result, but the value itself lies 7\,\% below 4276.

\textbf{Neighbouring donors.} By Poisson's equation the screening cloud has density $e^{-r/\lambda}/(4\pi\lambda^2r)$, so a fraction $(1+R/\lambda)e^{-R/\lambda}$ lies beyond radius $R$. The mean donor cell has $R=6.20$ nm, which leaves 65\,\% of the cloud outside. For randomly placed donors the potential has variance $n\int V^2d^3r=2\pi n\lambda$, or 0.020 eV rms, 36\,\% of $E_F$. The isolated donor is thus a doubtful assumption here, although $k_F$ times the transport mean free path is 27. With the total cross section the product is 10, and the level width $\hbar/\tau$ is about $0.2E_F$.

\textbf{Real material.} The mass, dielectric constant and doping are typical of n-type GaAs contact layers. Measured room-temperature mobilities at this doping are roughly 3000 cm$^2$/Vs. They include phonon scattering, so the zero-temperature figure of 4276 cm$^2$/Vs is not a prediction for them. Real layers also contain acceptors. If these amount to 10\,\% of $n$, neutrality requires $1.1n$ donors, hence $1.2n$ charged centres. In Born order, where the sign of the charge drops out, the mobility falls by 17\,\% at fixed $n$ and $\lambda$.

\section{Recommended setting}

For a single valley with $\lambda$ well below the binding threshold, where the first two items also assume $E_F$ well above $k_BT$:
\begin{itemize}
\item If the rate is a Born rate, keep $\lambda_{TF}$. In this example the Friedel length alone moves the mobility away from the phase-shift value.
\item If phase shifts are available, use them for both the length and the rate, with the Born tail in the charge.
\item For phase-shift rates near room temperature at this density, take the length from the thermal sum rule.
\item As a property of the material, quote the low-temperature $\lambda$ only as about 5 nm. Band shape shortens it by about 3\,\% in linear response. Exchange changes the shape of the potential rather than the $Z=1$ length, so its shorter decay length must not be put into the $Z=1$ Yukawa form. Donor overlap is not included. The further digits given here serve to check the numerics.
\end{itemize}
The numerical output below lists the iterates and the partial charges up to $l=4$.

\section*{Computed results}
\begin{verbatim}
mass 0.067 m_e, dielectric constant 12.9 (rough inputs)
electron = donor density 1.0e+18 cm^-3
effective Bohr radius a* 10.189 nm
effective Hartree Ha* 0.01096 eV
kF 0.3094 nm^-1; kF a* 3.1520
Fermi energy 0.0544 eV
Thomas-Fermi length 5.0859 nm
iterate 0: length 5.0858802 nm, charge 1.046077176 e
iterate 1: length 4.9726085 nm, charge 1.000913061 e
iterate 2: length 4.9703399 nm, charge 1.000018619 e
iterate 3: length 4.9702936 nm, charge 1.000000380 e
iterate 4: length 4.9702926 nm, charge 1.000000008 e
iterate 5: length 4.9702926 nm, charge 1.000000000 e
iterate 6: length 4.9702926 nm, charge 1.000000000 e
iteration error factor: slope 0.02040, observed 0.02040
Friedel length 4.9703 nm = 49.703 angstrom
Friedel/Thomas-Fermi length ratio 0.97727
length from second-order charge 4.9713 nm
acceptor Friedel length 5.2002 nm
critical length for a bound state 8.5575 nm
l=0: phase 0.40833 rad, Born 0.37235 rad, charge 0.25995 e
l=1: phase 0.14125 rad, Born 0.13384 rad, charge 0.26976 e
l=2: phase 0.05869 rad, Born 0.05703 rad, charge 0.18682 e
l=3: phase 0.02633 rad, Born 0.02593 rad, charge 0.11734 e
l=4: phase 0.01230 rad, Born 0.01220 rad, charge 0.07050 e
charge to l=4: plain 0.904366 e, with Born tail 0.99974114 e
charge to l=8: plain 0.990495 e, with Born tail 0.99999780 e
charge to l=12: plain 0.999130 e, with Born tail 0.99999998 e
density 3e+17 cm^-3: TF 6.2160 nm, Friedel 5.9668 nm
density 3e+18 cm^-3: TF 4.2349 nm, Friedel 4.1779 nm
transport cross section 11.4837 nm^2
mobility, phase shifts 4276 cm2/Vs
mobility, Born, Friedel length 5151 cm2/Vs
mobility, Born, TF length 5019 cm2/Vs
mobility, Born, Lindhard screening 4743 cm2/Vs
kF times mean free path 26.94
77 K: kT 0.00664 eV, mu 0.05374 eV, linear 5.1195 nm, Friedel 4.9996 nm
300 K: kT 0.02585 eV, mu 0.04188 eV, linear 5.7035 nm, Friedel 5.5585 nm
charge recounted from box levels at 77 K 0.99998 e
non-parabolicity input 0.6 eV^-1 (rough)
linear length change, non-parabolicity -3.02 %
linear length change, exchange -5.18 %
mean donor cell radius 6.204 nm
Yukawa cloud outside that cell 64.5 %
rms potential of random donors 0.0197 eV
\end{verbatim}
